# Why the Hohenberg-Kohn proof fails for the first-quantised Dirac-Coulomb Hamiltonian: a program that tests the result

```python
"""
Result under test: the first-quantised Dirac operator has no minimum, even at
fixed density, so the Hohenberg-Kohn (HK) comparison
    E[v] <= <Psi'|H_v|Psi'> = E[v'] + integral (v - v') n'
is not available for it. A fixed positive-energy space or a filled negative
sea restores the comparison.

Symbols: q = density per electron, q_z = q integrated over x and y,
f(z) = 2 pi * integral of q_z up to z, chi = spinor with alpha_z chi = -chi,
phi_j = sqrt(q) exp(i j f) chi.
One-dimensional model: h = c sigma_x p + sigma_z m c^2 - strength * g(x), with
g a normalised Gaussian; lengths in hbar/(m c), energies in m c^2,
strengths in hbar c. "HK difference" = <Psi'|H_v|Psi'> - E[v].
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import eval_legendre

alpha_fs = const.fine_structure
bohr = const.physical_constants["Bohr radius"][0]
hartree_ev = const.physical_constants["Hartree energy in eV"][0]
hbar_c_over_a0_ev = const.hbar * const.c / bohr / const.e
mc2_ev = const.m_e * const.c**2 / const.e
compton_pm = const.hbar / (const.m_e * const.c) * 1e12

# ---------- Collapse at fixed hydrogen 1s density (lengths in Bohr radii) ----
sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0 + 0j, -1.0])
alphas = [np.kron(sx, s) for s in (sx, sy, sz)]
beta = np.kron(sz, np.eye(2))
chi = np.array([1, 0, -1, 0], complex) / np.sqrt(2)


def phase(z):
    tail = 0.5 * (1 + np.abs(z)) * np.exp(-2 * np.abs(z))
    return 2 * np.pi * np.where(z > 0, 1 - tail, tail)


def orbital(points, j):
    r = np.sqrt(np.sum(points**2, axis=0))
    scalar = np.exp(-r) / np.sqrt(np.pi) * np.exp(1j * j * phase(points[2]))
    return chi[:, None] * scalar


xr, wr = np.polynomial.legendre.leggauss(60)
radius, wr = 7.5 * (xr + 1), 7.5 * wr
mu, wmu = np.polynomial.legendre.leggauss(60)
azimuth = 2 * np.pi * (np.arange(8) + 0.5) / 8
R, MU, AZ = np.meshgrid(radius, mu, azimuth, indexing="ij")
S = np.sqrt(1 - MU**2)
points = np.array([R * S * np.cos(AZ), R * S * np.sin(AZ), R * MU])
points = points.reshape(3, -1)
weights = (wr[:, None, None] * wmu[None, :, None] * R**2 * 2 * np.pi / 8).ravel()


def kinetic_from_definition(j, step=1e-4):
    psi = orbital(points, j)
    t_psi = beta @ psi / alpha_fs
    for axis in range(3):
        shift = np.zeros((3, 1))
        shift[axis] = step
        slope = (orbital(points + shift, j) - orbital(points - shift, j)) / (2 * step)
        t_psi = t_psi - 1j * alphas[axis] @ slope
    return np.sum(weights * np.sum(psi.conj() * t_psi, axis=0))


def profile(z):
    """q_z computed from the three-dimensional density by quadrature."""
    return quad(lambda s: 2 * s * np.exp(-2 * np.hypot(s, z)), 0, 20)[0]


profile_sq = 2 * quad(lambda z: profile(z)**2, 0, 15)[0]
assert abs(profile_sq - 5 / 16) < 1e-6
kinetic_numeric = {}
for j in (1, 5):
    kinetic_numeric[j] = kinetic_from_definition(j)
    assert abs(kinetic_numeric[j] + 2 * np.pi * j * 5 / 16) < 1e-3 * j
overlap = np.sum(weights * np.sum(
    orbital(points, 1).conj() * orbital(points, 2), axis=0))
norm = np.sum(weights * np.sum(np.abs(orbital(points, 1))**2, axis=0))
assert abs(overlap) < 1e-4 and abs(norm - 1) < 1e-8

# Repulsion in the determinant of phi_j and phi_(j+1), by multipole expansion
xg, wg = np.polynomial.legendre.leggauss(200)
rg, wg = 6 * (xg + 1), 6 * wg
small, large = np.minimum.outer(rg, rg), np.maximum.outer(rg, rg)


def coulomb_self(dj, lmax):
    total = 0.0
    charge = np.exp(-2 * rg)[:, None] / np.pi * np.exp(
        1j * dj * phase(np.outer(rg, mu)))
    for l in range(lmax + 1):
        moment = charge @ (wmu * eval_legendre(l, mu)) * wg * rg**2
        kernel = (small / large)**l / large
        total += 4 * np.pi**2 * np.real(moment.conj() @ kernel @ moment)
    return total


direct, exchange = coulomb_self(0, 0), coulomb_self(1, 14)
assert abs(direct - 5 / 8) < 1e-3
assert 0 < exchange < direct

# ---------- Point-charge 1s states: the comparison happens to hold ----------


def coulomb_expectation(z_field, z_state):
    """<h> of the Dirac 1s state of z_state in the field of z_field (m c^2)."""
    zf, zs = z_field * alpha_fs, z_state * alpha_fs
    g = np.sqrt(1 - zs**2)
    b = -zs / (1 + g)

    def integrand(r):
        P = r**g * np.exp(-zs * r)
        dP = (g / r - zs) * P
        Q, dQ = b * P, b * dP
        return (P * P - Q * Q - zf / r * (P * P + Q * Q)
                + P * (-dQ - Q / r) + Q * (dP - P / r))

    def density(r):
        return (1 + b * b) * r**(2 * g) * np.exp(-2 * zs * r)
    cut = 1 / zs

    def integral(func):
        return quad(func, 0, cut)[0] + quad(func, cut, 40 * cut, limit=200)[0]
    return integral(integrand) / integral(density)


coulomb_rows = []
for zf, zs in ((80, 60), (60, 80)):
    value = coulomb_expectation(zf, zs)
    a, b = zf * alpha_fs, zs * alpha_fs
    assert abs(value - (1 - a * b) / np.sqrt(1 - b * b)) < 1e-6
    own = coulomb_expectation(zf, zf)
    assert abs(own - np.sqrt(1 - a * a)) < 1e-6 and value > own
    coulomb_rows.append((zf, zs, own, value))

# ---------- Momentum-space bound used for the projected Coulomb problem -----


def log_kernel(t):
    return np.log(abs((1 + t) / (1 - t))) / t


log_integral = (quad(log_kernel, 0, 1)[0] + quad(log_kernel, 1, 2)[0]
                + quad(log_kernel, 2, np.inf)[0])
assert abs(log_integral - np.pi**2 / 2) < 1e-5
mean_p = quad(lambda p: 32 / np.pi * p**3 / (1 + p * p)**4, 0, np.inf)[0]
mean_inv_r = quad(lambda r: 4 * r * np.exp(-2 * r), 0, np.inf)[0]
assert mean_inv_r < np.pi / 2 * mean_p
z_limit = 2 / (np.pi * alpha_fs)

# ---------- One-dimensional Dirac electron in Gaussian wells ----------------
width, box = 0.15, 30.0
strengths = (2.6, 3.2)


def gaussian(x):
    return np.exp(-x**2 / (2 * width**2)) / (width * np.sqrt(2 * np.pi))


def solve_model(nmax):
    k = 2 * np.pi / box * np.arange(-nmax, nmax + 1)
    m = len(k)
    ek = np.sqrt(1 + k**2)
    shape = np.exp(-np.subtract.outer(k, k)**2 * width**2 / 2) / box
    size = np.sqrt((ek + 1)**2 + k**2)
    positive = np.vstack([np.diag((ek + 1) / size), np.diag(k / size)])
    out = {"k": k, "m": m, "h": [], "e": [], "u": [], "ep": [], "up": [], "sea": []}
    for lam in strengths:
        h = np.block([[np.eye(m) - lam * shape, np.diag(k)],
                      [np.diag(k), -np.eye(m) - lam * shape]])
        e, u = np.linalg.eigh(h)
        ep, up = np.linalg.eigh(positive.T @ h @ positive)
        out["h"].append(h)
        out["e"].append(e)
        out["u"].append(u)
        out["ep"].append(ep[0])
        out["up"].append(positive @ up[:, :1])
        # energy above the free vacuum, potential normal-ordered to free sea
        out["sea"].append(np.sum(e[:m + 1]) + np.sum(ek) + lam * m / box)
    return out


def hk_differences(s, a, b):
    """Trial states from well b, Hamiltonian and reference energy of well a."""
    m, h = s["m"], s["h"][a]
    trials = (s["u"][b][:, m:m + 1], s["up"][b], s["u"][b][:, :m + 1])
    refs = (s["e"][a][m], s["ep"][a], np.sum(s["e"][a][:m + 1]))
    return [np.sum(c * (h @ c)) - ref for c, ref in zip(trials, refs)]


coarse, fine = solve_model(150), solve_model(190)
M = fine["m"]
gap_energy = [fine["e"][i][M] for i in (0, 1)]


def shooting_residual(energy, lam):
    def rhs(x, y):
        v = -lam * gaussian(x)
        return [-(energy + 1 - v) * y[1], (energy - 1 - v) * y[0]]
    end = solve_ivp(rhs, (0, 1.5), [1.0, 0.0], method="DOP853",
                    rtol=1e-10, atol=1e-12, max_step=0.05).y[:, -1]
    return (energy + 1) * end[1] - np.sqrt(1 - energy**2) * end[0]


shot = []
for lam, e in zip(strengths, gap_energy):
    assert -1 < e < 1
    shot.append(brentq(shooting_residual, e - 0.01, e + 0.01, args=(lam,)))
    assert abs(shot[-1] - e) < 1e-5

# HK differences, with the right-hand side also formed from the density alone
x = np.linspace(-1.5, 1.5, 601)
waves = np.exp(1j * np.outer(x, fine["k"])) / np.sqrt(box)
differences, parts = {}, {}
for a, b in ((0, 1), (1, 0)):
    differences[a, b] = hk_differences(fine, a, b)
    rough = hk_differences(coarse, a, b)
    assert np.allclose(rough, differences[a, b], atol=1e-4)
    trials = (fine["u"][b][:, M:M + 1], fine["up"][b], fine["u"][b][:, :M + 1])
    own = (fine["e"][b][M], fine["ep"][b], np.sum(fine["e"][b][:M + 1]))
    refs = (fine["e"][a][M], fine["ep"][a], np.sum(fine["e"][a][:M + 1]))
    for c, e_b, e_a, diff in zip(trials, own, refs, differences[a, b]):
        n = np.sum(np.abs(waves @ c[:M])**2 + np.abs(waves @ c[M:])**2, axis=1)
        dv = (strengths[b] - strengths[a]) * gaussian(x)
        assert abs(e_b + np.sum(dv * n) * (x[1] - x[0]) - e_a - diff) < 1e-6
    weight = (fine["u"][a].T @ fine["u"][b][:, M])**2
    terms = weight * (fine["e"][a] - fine["e"][a][M])
    parts[a, b] = (np.sum(weight[:M]), np.sum(terms[:M]), np.sum(terms[M:]))
    gap_diff, projected_diff, sea_diff = differences[a, b]
    assert gap_diff < -1e-3, "gap states must violate the HK inequality"
    assert projected_diff > 1e-4 and sea_diff > 1e-4

for i in (0, 1):
    assert fine["e"][i][0] < coarse["e"][i][0] - 5
    assert abs(fine["ep"][i] - coarse["ep"][i]) < 1e-4
    assert abs(fine["sea"][i] - coarse["sea"][i]) < 1e-3
    assert fine["ep"][i] > 1 - strengths[i] * gaussian(0.0)

# ---------- Output -----------------------------------------------------------
print(f"electron rest energy m c^2 = {mc2_ev/1e3:.3f} keV")
print(f"hbar c / a0 = {hbar_c_over_a0_ev:.2f} eV")
print(f"H 1s density: integral q_z^2 dz = {profile_sq:.6f} / a0")
for j in (1, 5):
    print(f"<T> j={j}, from definition = {kinetic_numeric[j].real:.5f} hbar c/a0")
v_ext = -mean_inv_r * hartree_ev
print(f"nuclear attraction at this density = {v_ext:.3f} eV")
for j in (1, 10, 100, 1000):
    total = -2 * np.pi * j * profile_sq * hbar_c_over_a0_ev + v_ext
    print(f"<h> of collapsing spinor, j={j} = {total/1e3:.3f} keV")
print(f"true Dirac 1s energy, Z=1 = {mc2_ev*np.sqrt(1-alpha_fs**2)/1e3:.3f} keV")
print(f"overlap of phi_1 and phi_2 = {abs(overlap):.1e}")
print(f"two electrons: direct term = {direct*hartree_ev:.2f} eV")
print(f"two electrons: exchange term = {exchange*hartree_ev:.2f} eV")
print(f"two electrons: repulsion = {(direct-exchange)*hartree_ev:.2f} eV")
for zf, zs, own, value in coulomb_rows:
    print(f"field Z={zf}: own 1s {own:.5f}, 1s of Z'={zs} {value:.5f} mc^2")
print(f"logarithmic integral = {log_integral:.5f} (pi^2/2 = {np.pi**2/2:.5f})")
print(f"1s test: <1/r> = {mean_inv_r:.4f}, (pi/2)<|p|>/hbar = "
      f"{np.pi/2*mean_p:.4f} 1/a0")
print(f"projected bound holds up to Z = {z_limit:.2f}")
print(f"reduced Compton length = {compton_pm:.4f} pm")
print(f"well width = {width} hbar/mc, box = {box} hbar/mc")
print(f"momentum cutoffs = {coarse['k'][-1]:.2f}, {fine['k'][-1]:.2f} mc")
for i, lam in enumerate(strengths):
    print(f"Well {i+1}: strength {lam} hbar c, depth {lam*gaussian(0.0):.3f} mc^2")
    print(f"  gap energy: plane waves {gap_energy[i]:.6f}, "
          f"shooting {shot[i]:.6f} mc^2")
    print(f"  lowest eigenvalue, two cutoffs: {coarse['e'][i][0]:.2f}, "
          f"{fine['e'][i][0]:.2f} mc^2")
    print(f"  free-projected minimum, two cutoffs: {coarse['ep'][i]:.5f}, "
          f"{fine['ep'][i]:.5f} mc^2")
    print(f"  sea + 1 electron above free vacuum, two cutoffs: "
          f"{coarse['sea'][i]:.5f}, {fine['sea'][i]:.5f} mc^2")
for (a, b), (gap_d, proj_d, sea_d) in differences.items():
    w, neg, pos = parts[a, b]
    print(f"HK differences, H of well {a+1}, state of well {b+1}:")
    print(f"  gap state = {gap_d:.5f} mc^2 = {gap_d*mc2_ev/1e3:.2f} keV")
    print(f"  negative-energy weight = {w:.5f}")
    print(f"  negative part = {neg:.5f}, positive part = {pos:.5f} mc^2")
    print(f"  free-projected state = {proj_d:.5f} mc^2")
    print(f"  filled sea + 1 electron = {sea_d:.5f} mc^2")
print("tests ok")
```

Running it gives:

```
electron rest energy m c^2 = 510.999 keV
hbar c / a0 = 3728.94 eV
H 1s density: integral q_z^2 dz = 0.312500 / a0
<T> j=1, from definition = -1.96349 hbar c/a0
<T> j=5, from definition = -9.81746 hbar c/a0
nuclear attraction at this density = -27.211 eV
<h> of collapsing spinor, j=1 = -7.349 keV
<h> of collapsing spinor, j=10 = -73.245 keV
<h> of collapsing spinor, j=100 = -732.203 keV
<h> of collapsing spinor, j=1000 = -7321.783 keV
true Dirac 1s energy, Z=1 = 510.985 keV
overlap of phi_1 and phi_2 = 4.4e-08
two electrons: direct term = 17.01 eV
two electrons: exchange term = 2.64 eV
two electrons: repulsion = 14.37 eV
field Z=80: own 1s 0.81191, 1s of Z'=60 0.82798 mc^2
field Z=60: own 1s 0.89905, 1s of Z'=80 0.91685 mc^2
logarithmic integral = 4.93480 (pi^2/2 = 4.93480)
1s test: <1/r> = 1.0000, (pi/2)<|p|>/hbar = 1.3333 1/a0
projected bound holds up to Z = 87.24
reduced Compton length = 0.3862 pm
well width = 0.15 hbar/mc, box = 30.0 hbar/mc
momentum cutoffs = 31.42, 39.79 mc
Well 1: strength 2.6 hbar c, depth 6.915 mc^2
  gap energy: plane waves -0.533535, shooting -0.533535 mc^2
  lowest eigenvalue, two cutoffs: -32.28, -40.66 mc^2
  free-projected minimum, two cutoffs: -1.20876, -1.20877 mc^2
  sea + 1 electron above free vacuum, two cutoffs: -1.69849, -1.69850 mc^2
Well 2: strength 3.2 hbar c, depth 8.511 mc^2
  gap energy: plane waves -0.896049, shooting -0.896049 mc^2
  lowest eigenvalue, two cutoffs: -32.86, -41.23 mc^2
  free-projected minimum, two cutoffs: -2.06723, -2.06724 mc^2
  sea + 1 electron above free vacuum, two cutoffs: -2.79866, -2.79869 mc^2
HK differences, H of well 1, state of well 2:
  gap state = -0.09277 mc^2 = -47.41 keV
  negative-energy weight = 0.13555
  negative part = -0.11478, positive part = 0.02201 mc^2
  free-projected state = 0.03617 mc^2
  filled sea + 1 electron = 0.06609 mc^2
HK differences, H of well 2, state of well 1:
  gap state = -0.06387 mc^2 = -32.64 keV
  negative-energy weight = 0.13250
  negative part = -0.09598, positive part = 0.03212 mc^2
  free-projected state = 0.03930 mc^2
  filled sea + 1 electron = 0.06787 mc^2
tests ok
```
